# Onsager's zero-field escape probability for an electron-hole pair, derived two ways

## A pair without attraction

Let a particle diffuse in three dimensions from a distance \(r_0\) outside a sphere of radius \(a\) that absorbs it on contact. Let \(\varphi(r)\) be the probability that a particle starting at \(r\) never touches the sphere. With no force, \(\varphi\) at a point equals its average over a small surrounding sphere, since the particle leaves that sphere at a uniformly distributed point. Hence \(\nabla^2\varphi=0\), and the spherically symmetric solutions are \(A+B/r\). With \(\varphi(a)=0\) and \(\varphi(\infty)=1\),

\[
P=\varphi(r_0)=1-\frac{a}{r_0}. \tag{1}
\]

As \(a\to0\), escape becomes certain: a diffusing particle does not find a point in three dimensions. A Coulomb attraction changes this. However small the contact, a finite fraction of the pairs recombines, and a length set by the attraction replaces \(a\).

## The model

An electron and a hole have charges \(-e\) and \(+e\), in an unbounded isotropic medium of relative permittivity \(\epsilon\) at temperature \(T\). There is no applied field and no other charge. Their potential energy in units of \(kT\) is

\[
U(r)=-\frac{r_c}{r},\qquad r_c=\frac{e^2}{4\pi\epsilon_0\epsilon kT}. \tag{2}
\]

At the Onsager radius \(r_c\) the attraction energy equals \(kT\) in magnitude. Each carrier diffuses with a constant diffusivity, \(D_e\) or \(D_h\), and drifts with the mobility given by the Einstein relation. The pair recombines when the separation reaches \(a\), and it escapes if the separation grows without limit. The result to be derived is

\[
P=\frac{e^{-r_c/r_0}-e^{-r_c/a}}{1-e^{-r_c/a}}
\;\xrightarrow[a\to0]{}\;e^{-r_c/r_0}. \tag{3}
\]

Perfect absorption alone does not give the simple exponential; the contact must also be small compared with \(r_c\).

**Relative motion.** The joint probability density \(W(\mathbf r_e,\mathbf r_h,t)\) obeys

\[
\partial_tW=D_e\nabla_e\!\cdot(\nabla_eW+W\nabla_eU)+D_h\nabla_h\!\cdot(\nabla_hW+W\nabla_hU).
\]

Take as variables \(\mathbf r=\mathbf r_e-\mathbf r_h\) and \(\mathbf s=\mathbf r_h\). Then \(\nabla_e=\nabla_r\) and \(\nabla_h=\nabla_s-\nabla_r\), and since \(U\) depends on \(\mathbf r\) alone, \(\nabla_hU=-\nabla_rU\). Integrate over \(\mathbf s\) at fixed \(\mathbf r\). Every term containing \(\nabla_s\) is the integral of a derivative and vanishes, because \(W\) vanishes at large \(|\mathbf s|\). In the hole term the two remaining minus signs cancel. With \(n(\mathbf r,t)=\int W\,d^3s\),

\[
\partial_tn=-\nabla\!\cdot\mathbf J,\qquad \mathbf J=-D(\nabla n+n\nabla U),\qquad D=D_e+D_h. \tag{4}
\]

## First derivation: dividing a steady current

**From one pair to a steady source.** One pair starts at \(\mathbf r_0\), so \(n(\mathbf r,0)=\delta(\mathbf r-\mathbf r_0)\). Define \(N(\mathbf r)=\int_0^\infty n\,dt\). At late times the pair has recombined or moved far away, so \(n\to0\) at every fixed \(\mathbf r\). Integrating (4) over time gives

\[
0-\delta(\mathbf r-\mathbf r_0)=-\nabla\!\cdot\mathbf J[N]
\quad\Longrightarrow\quad
\nabla\!\cdot\mathbf J[N]=\delta(\mathbf r-\mathbf r_0). \tag{5}
\]

Thus \(N\) is the steady density fed by a source of unit strength. The steady current into the contact is the time integral of the transient one, which is the probability of recombination. The current to infinity is the probability of escape.

The potential and the contact are spherical, so averaging (5) over directions leaves its form unchanged and spreads the point source over a shell of radius \(r_0\). From here on \(N(r)\) is that average.

**Integrating the current.** From (2), \(U'=r_c/r^2\). The total outward current through a sphere is

\[
I=-4\pi r^2D\left(N'+\frac{r_c}{r^2}N\right).
\]

Put \(g=Ne^{-r_c/r}\). Since \(d(e^{-r_c/r})/dr=(r_c/r^2)e^{-r_c/r}\), we have \(g'=e^{-r_c/r}(N'+r_cN/r^2)\), and therefore

\[
I=-4\pi r^2De^{r_c/r}\frac{dg}{dr}
\quad\Longrightarrow\quad
\frac{dg}{dr}=-\frac{I}{4\pi D}\,\frac{e^{-r_c/r}}{r^2}. \tag{6}
\]

On either side of the shell there is no source, so \(I\) is constant there. The same derivative supplies the integral:

\[
\int_{r_1}^{r_2}\frac{e^{-r_c/r}}{r^2}\,dr=\frac{e^{-r_c/r_2}-e^{-r_c/r_1}}{r_c}. \tag{7}
\]

Abbreviate \(q=e^{-r_c/r_0}\) and \(u=e^{-r_c/a}\).

*Outside the shell* the outward current is \(P\), and \(g(\infty)=0\). Integrating (6) from \(r_0\) to infinity gives

\[
0-g(r_0)=-\frac{P}{4\pi D}\frac{1-q}{r_c}
\quad\Longrightarrow\quad
g(r_0)=P\,\frac{1-q}{4\pi Dr_c}. \tag{8}
\]

*Inside the shell* the current runs inward, so \(I=-(1-P)\). Perfect absorption means \(N(a)=0\), hence \(g(a)=0\). Integrating from \(a\) to \(r_0\),

\[
g(r_0)=(1-P)\,\frac{q-u}{4\pi Dr_c}. \tag{9}
\]

The density is continuous at the shell, since a jump would require an infinite diffusion current. Equating (8) and (9),

\[
P(1-q)=(1-P)(q-u)\;\Rightarrow\;P(1-q+q-u)=q-u\;\Rightarrow\;P=\frac{q-u}{1-u},
\]

which is (3). The two regions act as resistances in parallel between the shell and two sinks. A larger diffusivity lowers both in the same proportion, so \(D\) cancels: it sets how soon the fate is decided, not which fate it is.

**An imperfect contact.** Suppose the contact captures with a finite velocity \(k\), so that the captured current is \(1-P=4\pi a^2kN(a)\). Then \(g(a)=uN(a)=(1-P)u/(4\pi a^2k)\) must be added to the right side of (9). In units of \(1/(4\pi Dr_c)\) the inner resistance becomes \(q-u+\sigma\), and

\[
P=\frac{q-u+\sigma}{1-u+\sigma},\qquad \sigma=\frac{Dr_c}{ka^2}\,e^{-r_c/a}. \tag{10}
\]

For any fixed \(k>0\), \(\sigma\to0\) as \(a\to0\), because the exponential falls faster than \(a^2\). The attraction returns a pair to a small contact so many times that even inefficient capture succeeds.

## Second derivation: the fate as a function of the start

Now no density or source is introduced. Let \(\varphi(\mathbf r)\) be the probability of eventual escape from separation \(\mathbf r\). During a short time \(dt\) the separation changes by \(\boldsymbol\delta\), with

\[
\langle\boldsymbol\delta\rangle=-D\nabla U\,dt,\qquad \langle\delta_i\delta_j\rangle=2D\,\delta_{ij}\,dt .
\]

The motion has no memory, so the chance of escape now is the average of the chances from the new positions: \(\varphi(\mathbf r)=\langle\varphi(\mathbf r+\boldsymbol\delta)\rangle\). Expanding to first order in \(dt\),

\[
0=\langle\boldsymbol\delta\rangle\!\cdot\!\nabla\varphi+\tfrac12\sum_{ij}\langle\delta_i\delta_j\rangle\partial_i\partial_j\varphi
=D\,dt\left(\nabla^2\varphi-\nabla U\!\cdot\!\nabla\varphi\right).
\]

By symmetry \(\varphi\) depends on \(r\) alone, so

\[
\varphi''+\left(\frac2r-\frac{r_c}{r^2}\right)\varphi'=0. \tag{11}
\]

This is a first-order equation for \(\varphi'\). Dividing by \(\varphi'\) and integrating,

\[
\ln\varphi'=-2\ln r-\frac{r_c}{r}+\text{const}
\;\Rightarrow\;\varphi'=C\,\frac{e^{-r_c/r}}{r^2}
\;\Rightarrow\;\varphi=A+Be^{-r_c/r}. \tag{12}
\]

To define escape without ambiguity, first count a pair as escaped when it reaches a large separation \(R\). Then \(\varphi(a)=0\) and \(\varphi(R)=1\). The first condition gives \(A=-Bu\), and the second gives \(B=1/(e^{-r_c/R}-u)\). Hence

\[
\varphi(r_0)=\frac{e^{-r_c/r_0}-e^{-r_c/a}}{e^{-r_c/R}-e^{-r_c/a}}. \tag{13}
\]

Letting \(R\to\infty\) recovers (3), and then \(a\to0\) gives \(e^{-r_c/r_0}\).

## Limits and meaning

For \(r_c\ll a\), expand the exponentials in (3) to first order:

\[
P\approx\frac{r_c/a-r_c/r_0}{r_c/a}=1-\frac a{r_0},
\]

which is the opening case. For a small contact and a distant start, \(r_0\gg r_c\), the result is \(P\approx1-r_c/r_0\). Comparison with (1) shows that the Coulomb centre then captures like a neutral absorbing sphere of radius \(r_c\). At \(r_0=r_c\) escape has probability \(1/e\approx0.368\), so \(r_c\) is not a surface of no return.

The exponential looks like a Boltzmann factor for climbing from \(r_0\) to infinity, but it comes from the integral (7), in which the potential is combined with the area \(4\pi r^2\). For another potential the ratio of such integrals is in general not a Boltzmann factor.

The relative shortfall caused by a finite contact follows from (3):

\[
\frac{q-P}{q}=\frac{q(1-u)-(q-u)}{q(1-u)}=\frac{u(1-q)}{q(1-u)}. \tag{14}
\]

It is small when \(u\ll q\). A numerical solution of the steady equation with a source, in units of \(r_c\), shows both regimes. For \(r_0=0.6\) and \(a=0.3\) it gives 0.15887, as does (3); this is 16% below the simple exponential. For \(a=0.05\) it gives 0.18888, equal to \(e^{-1/0.6}\) at this precision. With \(a=1/3\) and \(k/D=0.5\) it gives 0.56070, against 0.56069 from (10).

The reduction to relative motion was tested by following 20,000 random trajectories of both particles, with diffusivities in the ratio 4:1. For \(r_0=0.6\), \(a=0.3\) and \(R=3\), a fraction 0.2276 escaped, while (13) gives 0.2250. The statistical standard error is 0.003.

## How weak must the field be?

Let a uniform field \(E\) push the separation along \(+z\), and put \(f=eE/kT\). The drift gains a term \(Df\hat{\mathbf z}\), so the averaging argument gives

\[
\nabla^2\varphi-\frac{r_c}{r^2}\,\partial_r\varphi+f\,\partial_z\varphi=0.
\]

However small \(f\) is, the field dominates beyond distances of order \(1/f\), so the far region needs its own solution. Let \(w=1-\varphi\) be the recombination probability. For \(r\gg r_c\) drop the Coulomb term and write \(w=e^{-fz/2}v\). Then

\[
\nabla^2w+f\partial_zw=e^{-fz/2}\left[\nabla^2v-f\partial_zv+\tfrac{f^2}{4}v+f\partial_zv-\tfrac{f^2}{2}v\right],
\]

so \(\nabla^2v=(f^2/4)v\), with the decaying solution \(v=Ce^{-fr/2}/r\). At \(r_c\ll r\ll1/f\) this must join the zero-field form \(w=1-e^{-r_c/r}\approx r_c/r\), so \(C=r_c\). Expanding to first order in \(f\), with \(z=r\cos\theta\),

\[
w\approx\frac{r_c}{r}e^{-f(r+z)/2}\approx\frac{r_c}{r}-\frac{fr_c}{2}(1+\cos\theta). \tag{15}
\]

Seen from the near region, the direction average of \(\varphi\) therefore tends to \(1+fr_c/2\) instead of 1. In the near region, the first-order field term acting on the zero-field solution is \(f\cos\theta\,\varphi_0'\), which averages to zero over directions. The averaged \(\varphi\) thus still obeys (11) at this order, and for a small contact it is a multiple of \(e^{-r_c/r}\). Matching fixes the multiple:

\[
\overline P=e^{-r_c/r_0}\left(1+\frac{fr_c}{2}\right),\qquad fr_c\ll1,\; fr_0\ll1. \tag{16}
\]

For the escape probability, zero field therefore means \(E\ll2kT/(er_c)\). The recombination probability of a distant pair, \(r_0\gg r_c\), is more sensitive: by (15) its direction average falls by a fraction of about \(fr_0/2\), so it also requires \(E\ll2kT/(er_0)\). A numerical solution of the full equation at \(fr_c=0.02\) gives a relative gain in \(\overline P\) of 0.999 times \(fr_c/2\) (for \(r_0=0.6\,r_c\) and \(a=0.1\,r_c\); the next digit is beyond the accuracy of the grid). The same method at \(fr_c=5\), with the geometry of the trajectory test, gives 0.4759; 20,000 trajectories in that field give 0.4782, with a standard error of 0.004.

## Irradiated silicon dioxide

Ionizing radiation creates electron-hole pairs in an oxide. The electron loses its excess energy and comes to thermal energy some distance from its hole. Rough typical values for amorphous SiO\(_2\) are \(\epsilon=3.9\), \(r_0=8\) nm and an electron mobility of 20 cm²/Vs. The contact radius is taken as 1 nm and the temperature as 300 K, where \(kT=0.02585\) eV. With \(e^2/4\pi\epsilon_0=1.440\) eV nm,

\[
r_c=\frac{1.440}{3.9\times0.02585}\ \text{nm}=14.28\ \text{nm}\quad(270\ \text{bohr}),
\]
\[
P=e^{-14.28/8.0}=e^{-1.785}=0.168 .
\]

In this model about one pair in six escapes. The contact is small enough: \(u=6.3\times10^{-7}\), and (14) gives a relative shortfall of about \(3\times10^{-6}\). Capture need not be perfect either. Here \(D=0.517\) cm²/s, and \(\sigma=1\) at \(k=46\) cm/s. By (10), at \(k=10^5\) cm/s, far below the thermal speed of \(1.5\times10^7\) cm/s, \(\sigma=4.6\times10^{-4}\) and \(P\) rises by 0.2% of its value.

The starting distance matters much more. Since \(\ln P=-r_c/r_0\), a small relative change in \(r_0\) is multiplied by \(r_c/r_0=1.8\) in \(P\). At 5 nm \(P\) is 0.057, and at 10 nm it is 0.240. Temperature enters through \(r_c\): with \(r_0\) and \(\epsilon\) held fixed, \(P\) is 0.0012 at 80 K and 0.26 at 400 K. The 80 K value is only the formula evaluated outside its range: there the thermal wavelength of the electron, about 12 nm for the mass used below, exceeds \(r_0\), and the field scale \(2kT/(er_c)\), which falls as \(T^2\), is only 0.0026 MV/cm.

**The model beside a real oxide.** One assumption readily broken in a device is that of zero field. The scale \(2kT/(er_c)\) is 0.036 MV/cm, whereas gate oxides in operation carry fields of roughly 1 MV/cm or more. The numerical solution, averaged over directions, gives:

| Field (MV/cm) | \(P\) | Ratio to zero field | \(1+fr_c/2\) |
|---|---:|---:|---:|
| 0.01 | 0.213 | 1.27 | 1.28 |
| 0.03 | 0.300 | 1.79 | 1.83 |
| 0.1 | 0.536 | 3.20 | 3.76 |

Across a 100 nm oxide these fields correspond to 0.1, 0.3 and 1 V. The ratios in the table hold for an unbounded medium. In an oxide this thin the electrodes already collect some of the pairs, as estimated below, so the field adds less than the table suggests and the two gains must not be multiplied. Still, at 0.3 V \(fr_c/2\) is 0.83, which is not small: a device with grounded terminals but a built-in voltage of a few tenths of a volt is not at zero field in the sense of (16). At 0.1 MV/cm, \(fr_c/2=2.8\), and the first-order formula is outside its range. Moreover, \(P\) is the initial yield of free pairs, not the trapped oxide charge, which also depends on how holes move and where they are trapped.

The other neglected effects are sized below, one at a time.

- **Electrodes.** For a pair at the middle of a 100 nm oxide with a nearly stationary hole, the electron must cross a sphere of radius 50 nm to reach an electrode. Equation (13) then bounds \(P\) from above by 0.223, or 33% above the unbounded result, if image charges are ignored.
- **Transport near the hole.** With an effective mass of 0.5 electron masses, the mobility implies a mean free path \(\ell=0.87\) nm. The energy gained from the attraction over \(\ell\) is \(kT\,r_c\ell/r^2\), which reaches \(kT\) at \(r=\sqrt{\ell r_c}=3.5\) nm. If every electron entering that sphere were captured, \(P\) would be 0.153, 9% lower. This estimate still trusts diffusion outside the sphere.
- **Quantum motion.** The thermal wavelength is 6.1 nm, longer than \(\ell\) and close to \(r_0\). Classical diffusion is therefore doubtful on the scale of the initial separation, and the size of this error is not determined here.
- **Screening.** If the lattice did not respond at all, a rough electronic permittivity of 2.1 would give \(r_c=26.5\) nm and \(P=0.036\). The diffusion time \(r_0^2/6D=0.21\) ps is three times the period of a 0.06 eV phonon, 0.07 ps. This favours static screening at \(r_0\), but the separation of times is modest.
- **Neighbouring pairs.** A rough energy loss of 0.35 eV/nm, typical of an electron of about 1 MeV (at 10 keV it is some ten times larger), and 17 eV per pair put pairs on average 49 nm apart along a track, or \(3.4\,r_c\). An electron at that distance from one isolated hole has a capture probability \(1-e^{-1/3.4}=0.25\). This figure applies only to a hole whose own electron has escaped, about one in six in this model; a neighbouring pair that is still bound or has recombined is neutral overall. The loss per neighbour is therefore expected to be well below 0.25, and the yield of a whole track is not computed here. On denser tracks, with spacings below \(r_c\), the isolated pair is no longer a sound starting point.

Each estimate rests on the rough inputs stated with it.

## What each derivation assumes

Both derivations assume memoryless diffusion, the Einstein relation, an isolated pair and a spherical contact. They differ in what must be argued before the integration. The first needs the passage from one transient pair to a steady source, which rests on the decay of \(n\) at fixed separation. In return it supplies the density and the currents, and an imperfect contact enters as one more resistance. The second needs neither a source nor a continuity condition, but it needs the mean and variance of a short displacement and a definition of escape. It gives the answer for every starting point at once, which makes it convenient for the field problem.

A diffusivity that varies with separation exposes the difference. In the first derivation \(D(r)\) simply stays inside the integral of (6), if the current keeps the form (4). In the second, the mean displacement must be changed to \((-D\nabla U+\nabla D)\,dt\) to describe the same process. The averaging equation is then

\[
D\nabla^2\varphi+(\nabla D-D\nabla U)\!\cdot\!\nabla\varphi
=e^{U}\nabla\!\cdot\!\left(De^{-U}\nabla\varphi\right)=0,
\]

so \(r^2De^{r_c/r}\varphi'\) is constant. Both routes give

\[
P=\frac{\displaystyle\int_a^{r_0}\frac{e^{-r_c/r}}{D(r)\,r^2}\,dr}{\displaystyle\int_a^{\infty}\frac{e^{-r_c/r}}{D(r)\,r^2}\,dr}. \tag{17}
\]

A constant \(D\) cancels and leaves (3). A region of slow diffusion inside \(r_0\) raises the inner resistance and favours escape; one outside \(r_0\) favours recombination. The independence of Onsager's result from the diffusivity thus holds for its magnitude, not for its variation in space.

## Computed results

```
TESTS (lengths in units of rc)
steady solution, r0=0.6 a=0.3: 0.15887 formula 0.15887
steady solution, r0=0.6 a=0.05: 0.18888 exp(-rc/r0) 0.18888
imperfect contact a=1/3 k/D=0.5: 0.56070 formula 0.56069
20000 paths, a=0.3 R=3: 0.2276 formula 0.2250
same with field f*rc=5: paths 0.4782 equation 0.4759
weak field f*rc=0.02: gain/(f*rc/2) = 0.9991
SiO2 EXAMPLE (rough inputs)
T = 300 K, kT = 0.02585 eV, permittivity 3.9
r0 = 8.0 nm, a = 1.0 nm, mobility 20.0 cm2/Vs, mass 0.5 m_e
Onsager radius rc = 14.282 nm = 269.9 bohr
rc/r0 = 1.7853, P = exp(-rc/r0) = 0.1678
exp(-rc/a) = 6.27e-07, P at a=1 nm = 0.167752
P for a->0, six digits = 0.167752
P at r0 = 5.00 nm: 0.0575
P at r0 = 10.00 nm: 0.2397
P at r0 = 14.28 nm: 0.3679
P at r0 = 30.00 nm: 0.6212
NEGLECTED EFFECTS
field scale 2kT/(e rc) = 0.0362 MV/cm
E = 0.01 MV/cm: P = 0.2135, ratio 1.273, first order 1.276
E = 0.03 MV/cm: P = 0.3001, ratio 1.789, first order 1.829
E = 0.1 MV/cm: P = 0.5363, ratio 3.197, first order 3.762
100 nm oxide, sphere R=50 nm: P <= 0.2232
T = 80 K: rc = 53.56 nm, P = 0.00124
T = 400 K: rc = 10.71 nm, P = 0.26212
D = 0.517 cm2/s, mean free path = 0.87 nm
linear transport fails below sqrt(mfp*rc) = 3.52 nm
P if that sphere absorbs = 0.1532
capture velocity must far exceed 46.3 cm/s
thermal speed = 1.52e+07 cm/s
permittivity 2.1: rc = 26.52 nm, P = 0.0363
r0^2/(6D) = 0.206 ps, period of 0.06 eV phonon = 0.069 ps
energy loss 0.35 eV/nm, 17.0 eV per pair
pair spacing = 48.6 nm, spacing/rc = 3.40
capture chance at one neighbour hole = 0.255
electron thermal wavelength = 6.09 nm
```
